\section*{The Fermi Constant from the Muon Lifetime with QED Corrections}

\section{Problem}

The muon decays through the local interaction
\begin{equation}
\mathcal L=-\frac{G_F}{\sqrt2}\,
[\bar\nu_\mu\gamma^a(1-\gamma_5)\mu]\,[\bar e\gamma_a(1-\gamma_5)\nu_e]+\text{h.c.},
\label{L}
\end{equation}
and the charged leptons also couple to photons. Write the decay rate in atomic units ($\hbar=e=m_e=1$, $c=1/\alpha(0)$) as
\begin{equation}
\frac1\tau=\frac{G_F^2m_\mu^5c^4}{192\pi^3}F(\rho)\left[1+H_1a+H_2a^2\right],
\quad a=\frac{\alpha(m_\mu)}{\pi},\quad \rho=\frac{m_e^2}{m_\mu^2}.
\label{rate}
\end{equation}
Given are the measured lifetime $\tau=2.196981\,\mu$s, the lepton masses, the $\overline{\rm MS}$ coupling $\alpha(m_\mu)=1/135.9$ and the two-loop coefficient $H_2=6.743$, which belongs to that coupling and neglects the electron mass and hadron loops.

\begin{enumerate}
\item Derive the prefactor and $F(\rho)$.
\item Set up the one-loop coefficient $H_1$ and evaluate it.
\item Find $G_F$ and give each correction in ppm.
\item Repeat the expansion with $\alpha(0)$. What happens if $H_2=6.743$ is kept there?
\end{enumerate}

\section{Tree-level rate}

In the integrals I use $\hbar=c=m_\mu=1$, so that $m_e=r=\sqrt\rho$ and $e^2=4\pi\alpha$. Powers of $m_\mu$ and $c$ are restored at the end.

\subsection{Separating the neutrinos}

In two-component form the left-handed product obeys $\bar\sigma^a_{\dot a b}\bar\sigma_{a\,\dot c d}=2\epsilon_{\dot a\dot c}\epsilon_{bd}$. Exchanging $b$ and $d$ gives a minus sign, and exchanging the two anticommuting fields gives another. Hence (\ref{L}) is unchanged if $\mu$ and $\nu_e$ trade places: one current is $\bar e V^a\mu$, with $V^a=\gamma^a(1-\gamma_5)$, and the other contains both neutrinos. Photons act on the first current alone.

Let $p$, $k$ and $q=p-k$ be the momenta of the muon, the electron and the neutrino pair. The symmetric part of the neutrino trace is $8(k_{1a}k_{2b}+k_{1b}k_{2a}-g_{ab}k_1\!\cdot\!k_2)$. The antisymmetric part vanishes on integration, since $q$ is the one vector left. Write the angular average of the bracket as $Aq^2g_{ab}+Bq_aq_b$. With $k_1\!\cdot\!k_2=q^2/2$, its trace gives $4A+B=-1$, and contraction with $q^aq^b$ gives $A+B=0$. Thus $B=-A=1/3$. The two-body phase space is $1/(8\pi)$, so the neutrinos contribute
\begin{equation}
\frac{1}{3\pi}(q_aq_b-q^2g_{ab}).
\end{equation}

For any vertex $M^a$ define
\begin{equation}
\langle M\rangle={\rm Tr}[(\slashed k+r)M^a(\slashed p+1)\bar V^b]\,(q_aq_b-q^2g_{ab}),
\quad \bar V^b=\gamma^0V^{b\dagger}\gamma^0 .
\end{equation}
Chirality removes the mass terms from $T_0=\langle V\rangle$, which leaves
\begin{equation}
T_0=8[2(q\!\cdot\!k)(q\!\cdot\!p)+q^2\,k\!\cdot\!p].
\end{equation}
In the muon rest frame $q\!\cdot\!k=E-\rho$, $q\!\cdot\!p=1-E$, $q^2=1+\rho-2E$ and $k\!\cdot\!p=E$. Therefore
\begin{equation}
T_0=8[3(1+\rho)E-4E^2-2\rho].
\end{equation}

\subsection{The electron integral}

The factors $1/(2m_\mu)$, $1/2$ for the spin average and $G_F^2/2$ from the coupling give
\begin{equation}
\Gamma_0=\frac{G_F^2}{8}\frac1{3\pi}\int\!\frac{d^3k}{(2\pi)^32E}T_0
=\frac{G_F^2}{96\pi^3}B_0,\quad B_0=\int_r^{(1+\rho)/2}\!|\mathbf k|\,T_0\,dE .
\end{equation}
Let $I_n=\int|\mathbf k|E^n\,dE$. At the upper limit $E=(1+\rho)/2$ and $|\mathbf k|=(1-\rho)/2$, so
\begin{equation}
I_0=\frac{1-\rho^2}{8}+\frac{\rho\ln\rho}{4},\qquad I_1=\frac{(1-\rho)^3}{24}.
\end{equation}
From $d(E|\mathbf k|^3)/dE=4E^2|\mathbf k|-\rho|\mathbf k|$ one has
\begin{equation}
4I_2=\frac{(1+\rho)(1-\rho)^3}{16}+\rho I_0 .
\end{equation}
Insertion gives
\begin{align}
B_0&=8[3(1+\rho)I_1-4I_2-2\rho I_0]\nonumber\\
&=\tfrac12(1+\rho)(1-\rho)^3-24\rho I_0\nonumber\\
&=\tfrac12\left[1-8\rho+8\rho^3-\rho^4-12\rho^2\ln\rho\right]\equiv\tfrac12F(\rho).
\end{align}
Thus $\Gamma_0=G_F^2F/(192\pi^3)$. The dimensionless coupling is $G_Fm_\mu^2c$ in atomic units and the unit of rate is $m_\mu c^2$, which restores the factor $m_\mu^5c^4$ in (\ref{rate}). Although $F$ is usually called the phase-space factor, its leading term $-8\rho$ does not come from phase space alone. A constant matrix element would give $8I_0=1-\rho^2+2\rho\ln\rho$, a reduction of 499 ppm at the physical mass ratio instead of 187 ppm. The dependence of $T_0$ on the electron energy offsets part of that loss. With this dependence alone, that is, without the terms in $\rho$ inside $T_0$, the reduction would be about $6\rho$ or 140 ppm; those terms add about $2\rho$ or 47 ppm.

\section{The one-loop coefficient}

A small photon mass $\lambda$ keeps the virtual and the real contribution finite at low photon energy. It must cancel from their sum.

\subsection{Virtual photon}

The vertex correction is
\begin{equation}
\delta V^a=-ie^2\!\int\!\frac{d^4l}{(2\pi)^4}
\frac{\gamma^n(\slashed k+\slashed l+r)V^a(\slashed p+\slashed l+1)\gamma_n}
{(l^2-\lambda^2)[(k+l)^2-\rho][(p+l)^2-1]} .
\end{equation}
Give the electron, muon and photon denominators the Feynman weights $t(1-v)$, $tv$ and $1-t$, with measure $2t\,dt\,dv$. Shifting $l$ by $-tR$, where $R=(1-v)k+vp$, gives the denominator $(l^2-\Delta)^3$ with
\begin{equation}
\Delta=t^2Q+(1-t)\lambda^2,\quad Q=R^2=(1-v)^2\rho+v^2+2v(1-v)E .
\end{equation}
The part of the numerator quadratic in $l$ averages to $l^2V^a$. With a Pauli--Villars photon of large mass $\Lambda$, the two momentum integrals are
\begin{equation}
\int\!\frac{d^4l}{(2\pi)^4}\frac{l^2}{(l^2-\Delta)^3}\to\frac{i}{16\pi^2}\ln\frac{(1-t)\Lambda^2}{\Delta},
\quad
\int\!\frac{d^4l}{(2\pi)^4}\frac{1}{(l^2-\Delta)^3}=\frac{-i}{32\pi^2\Delta}.
\end{equation}
Hence
\begin{equation}
\delta V^a=\frac{\alpha}{2\pi}\int_0^1\!dv\int_0^1\!t\,dt
\left[V^a\ln\frac{(1-t)\Lambda^2}{\Delta}-\frac{N^a}{2\Delta}\right],
\label{vertex}
\end{equation}
where $N=N_0+tN_1+t^2N_2$ and
\begin{align}
N_0^a&=\gamma^n(\slashed k+r)V^a(\slashed p+1)\gamma_n,\qquad
N_2^a=\gamma^n\slashed RV^a\slashed R\gamma_n,\nonumber\\
N_1^a&=-\gamma^n[\slashed RV^a(\slashed p+1)+(\slashed k+r)V^a\slashed R]\gamma_n .
\end{align}
For $\lambda\to0$ the $t$ integrals of $N_0,N_1,N_2$ over $\Delta$ have weights $\ln(Q/\lambda^2)/(2Q)$, $1/Q$ and $1/(2Q)$.

The wave-function factor follows from the same formula. Charge conservation requires the vector vertex at zero momentum transfer to cancel $\delta Z$. For equal masses $M$ and $V^a\to\gamma^a$, the on-shell numerator is $N=M^2(4-4t-2t^2)\gamma^a$. The logarithm in (\ref{vertex}) integrates to $\frac12\ln(\Lambda^2/M^2)-\frac14$, and the remainder to $\ln(\lambda^2/M^2)+\frac52$. Therefore
\begin{equation}
\delta Z_M=-\frac{\alpha}{2\pi}\left[\frac12\ln\frac{\Lambda^2}{M^2}
+\ln\frac{\lambda^2}{M^2}+\frac94\right].
\end{equation}
In $\delta V+\frac12(\delta Z_\mu+\delta Z_e)V$ the logarithms of $\Lambda$ cancel. No constant is left by the regulator: for $\Lambda$ far above both masses, $\gamma_5$ anticommutes through the massless lines and the weak vertex obeys the same cancellation as the vector one.

The interference doubles the amplitude correction. In units of $\alpha/\pi$ the integrand $T_0$ thus changes by $C(E)T_0+X(E)$, with
\begin{align}
C&=-\frac52-\frac12\int_0^1\!\ln Q\,dv+\frac34\ln\rho-\ln\lambda^2,\nonumber\\
X&=-\frac12\int_0^1\!dv\left[\frac{\ln(Q/\lambda^2)}{2Q}\langle N_0\rangle
+\frac{\langle N_1\rangle}{Q}+\frac{\langle N_2\rangle}{2Q}\right].
\end{align}

\subsection{Soft photons and the cancellation of $\lambda$}

A soft photon of momentum $l$ and energy $\omega$ multiplies the rate by
\begin{equation}
e^2\left[\frac{2k\!\cdot\!p}{(k\!\cdot\!l)(p\!\cdot\!l)}-\frac{\rho}{(k\!\cdot\!l)^2}-\frac1{(p\!\cdot\!l)^2}\right]\frac{d^3l}{(2\pi)^32\omega}.
\end{equation}
Let $\beta=|\mathbf k|/E$ and $u=|\mathbf l|/\omega$. Since $k\!\cdot\!l=E\omega(1-\beta u\cos\theta)$, the angular average turns this into $(\alpha/\pi)\,g(u)\,|\mathbf l|^2d|\mathbf l|/\omega^3$, where
\begin{equation}
g(u)=\frac{2\,{\rm artanh}(\beta u)}{\beta u}-1-\frac{1-\beta^2}{1-\beta^2u^2}.
\end{equation}
With $|\mathbf l|=\lambda u/\sqrt{1-u^2}$ the measure becomes $u^2du/(1-u^2)$. Integration up to a small energy $\varepsilon\gg\lambda$ gives
\begin{equation}
g(1)\ln\frac{2\varepsilon}{\lambda}+S,\qquad
S=\int_0^1\frac{u^2g(u)-g(1)}{1-u^2}\,du .
\end{equation}

Between on-shell spinors $N_0=4EV$. The virtual coefficient of $\ln\lambda^2$ is therefore $E\int dv/Q-1$ times $T_0$. The substitution $w=v/(1-v)$ gives
\begin{equation}
\int_0^1\frac{dv}{Q}=\int_0^\infty\frac{dw}{w^2+2Ew+\rho}=\frac{{\rm artanh}\,\beta}{|\mathbf k|},
\end{equation}
so this coefficient is ${\rm artanh}(\beta)/\beta-1=g(1)/2$. Real emission contributes $-g(1)/2$. The photon mass cancels at each electron energy, and one may set $\ln\lambda=0$ in both parts.

\subsection{Hard photons and the value of $H_1$}

For a photon of any energy the emission vertex is
\begin{equation}
M^{an}=\frac{\gamma^n(\slashed k+\slashed l+r)V^a}{2k\!\cdot\!l}
-\frac{V^a(\slashed p-\slashed l+1)\gamma^n}{2p\!\cdot\!l}.
\end{equation}
Let $T_1$ be its squared trace, with the photon polarizations summed by $-g_{mn}$ and with $q=p-k-l$ in the neutrino tensor. The photon measure is $(\alpha/\pi)\,\omega\,d\omega$ times an angular average. The electron measure is invariant and is taken in the rest frame of $p-l$, whose squared mass is $s=1-2\omega$. The spectrum is then $(\alpha/\pi)f(\omega)\,d\omega/\omega$ with
\begin{equation}
f(\omega)=\omega^2\int_r^{(s+\rho)/(2\sqrt s)}\!|\mathbf k_*|\,dE_*\;\frac12\!\int_{-1}^{1}\!d\cos\theta_*\,T_1 .
\end{equation}
Its soft limit is $f(0)=\int|\mathbf k|T_0\,g(1)\,dE$. Subtracting it removes $\varepsilon$, and with $\omega_m=(1-\rho)/2$
\begin{align}
H_1=\frac1{B_0}\Big\{&\int|\mathbf k|\,dE\,\big(T_0[C+S+g(1)\ln2\omega_m]+X\big)\nonumber\\
&+\int_0^{\omega_m}\frac{f(\omega)-f(0)}{\omega}\,d\omega\Big\}.
\label{H1}
\end{align}

Gauss--Legendre quadrature, with the Dirac traces evaluated as matrix products, gives at the physical mass ratio $r=0.00483633$
\begin{equation}
H_1=-1.80793 .
\end{equation}
At the smaller ratio $r=0.001$ the same integrals give $-1.80969$. These values approach
\begin{equation}
\frac{25}{8}-\frac{\pi^2}{2}=-1.80980 .
\end{equation}
I identify this closed form for a light electron by its numerical agreement, not by an analytic integration of (\ref{H1}). A finite limit means that the large logarithms $\ln\rho$ of the virtual and real parts compensate in the total rate. The extraction below uses the value at the physical mass.

\section{The coupling at the muon mass}

At momenta above $m_e$ the electron loop no longer screens the charge fully. In the $\overline{\rm MS}$ scheme at one loop,
\begin{align}
\frac1{\alpha(m_\mu)}&=\frac1{\alpha(0)}-\frac2\pi\int_0^1\!x(1-x)\ln\frac{m_\mu^2}{m_e^2}\,dx
=\frac1{\alpha(0)}-\frac{2}{3\pi}\ln\frac{m_\mu}{m_e}\nonumber\\
&=137.0360-1.1314=135.9046 .
\label{run}
\end{align}
This agrees with the given 135.9 to $3.4\times10^{-5}$ of its value. Multiplied by a one-loop term of about 4235 ppm, the difference is 0.14 ppm of the rate. With the given coupling
\begin{equation}
a=\frac{1}{135.9\,\pi}=2.34224\times10^{-3}.
\end{equation}

\section{Extraction of $G_F$}

With $\rho=2.33901\times10^{-5}$ the three corrections to the rate are
\begin{align}
F-1&=-187.05\ \text{ppm},\nonumber\\
H_1a&=-1.8079265\times2.3422361\times10^{-3}=-4234.59\ \text{ppm},\nonumber\\
H_2a^2&=6.743\times(2.34224\times10^{-3})^2=+36.99\ \text{ppm}.
\end{align}
The first is relative to the massless tree rate, the other two to the tree rate including $F$. The electron mass accounts for $+4.39$ ppm of the one-loop term.

Solving (\ref{rate}) for the coupling gives
\begin{equation}
G_F=\left[\frac{192\pi^3}{\tau m_\mu^5c^4\,F\,(1+H_1a+H_2a^2)}\right]^{1/2}.
\end{equation}
The atomic-unit result is multiplied by the Hartree energy in eV and by the cube of the Bohr radius in \AA. Switching on the corrections one after another yields

\begin{center}
\begin{tabular}{lcc}
Included & $G_F$ ($10^{-14}$ eV\,\AA$^3$) & Shift (ppm)\\
\hline
none & 8.942208 & --\\
phase space & 8.943044 & $+93.54$\\
one loop & 8.962039 & $+2124.04$\\
two loops & 8.961873 & $-18.57$
\end{tabular}
\end{center}

Each shift is relative to the line above. A rate correction $x$ changes $G_F$ by the factor $(1+x)^{-1/2}=1-\frac12x+\frac38x^2+\cdots$. For the one-loop term the linear part is $+2117.3$ ppm and the quadratic part $+6.7$ ppm, so the linear rule alone would be too coarse here. The signs are opposite to those of the rate terms: a correction that slows the decay requires a stronger coupling to reproduce the same lifetime.

The result is
\begin{equation}
G_F=8.96187\times10^{-14}\ \text{eV\,\AA}^3,\qquad
\frac{G_F}{(\hbar c)^3}=1.166378\times10^{-23}\ \text{eV}^{-2}.
\end{equation}
It lies 0.48 ppm below the tabulated Fermi constant. That constant also rests on the muon lifetime, so the comparison concerns the extraction and is no independent measurement of the weak interaction.

\subsection{What limits the last digits}

One unit in the last given digit of $\tau$ is 0.46 ppm of the lifetime and 0.23 ppm of $G_F$. A change of $H_2$ by 0.1 moves the rate by 0.55 ppm and $G_F$ by $-0.27$ ppm. The electron mass and hadron loops omitted from $H_2$, and the third order in $a$, are therefore to be considered before sub-ppm digits are trusted.

The definition of $G_F$ matters at the same level. In (\ref{L}) the interaction is local. A $W$ boson of mass $M_W$ multiplies the rate, to first order, by $1+2\langle Q_W^2\rangle/M_W^2$, where $Q_W$ is the momentum of the pair $e\bar\nu_e$. For massless final leptons the original ordering of the currents gives the same traces as above. The distribution of $x=Q_W^2/m_\mu^2$ is then proportional to $(1-x)^2(1+2x)$, and
\begin{equation}
\langle x\rangle=\frac{\int_0^1x(1-x)^2(1+2x)\,dx}{\int_0^1(1-x)^2(1+2x)\,dx}
=\frac{3/20}{1/2}=\frac3{10}.
\end{equation}
The correction is $\frac35m_\mu^2/M_W^2$, about 1 ppm of the rate for a rough $W$ rest energy of $8\times10^{10}$ eV. Equation (\ref{rate}) has no such factor, so the $G_F$ extracted here from the measured lifetime absorbs it. A definition that writes the factor out in (\ref{rate}) gives a value lower by about 0.5 ppm.

\section{The same expansion with $\alpha(0)$}

Inverting (\ref{run}) to second order gives
\begin{equation}
\frac{\alpha(m_\mu)}\pi=\frac{\alpha(0)}\pi+\frac23\ln\frac{m_\mu}{m_e}\left(\frac{\alpha(0)}\pi\right)^2+\cdots .
\end{equation}
Insertion in the one-loop term changes the second coefficient to
\begin{equation}
H_2^{(0)}=H_2+\frac23H_1\ln\frac{m_\mu}{m_e}=0.317 .
\end{equation}
The one-loop term is now $-4199.49$ ppm and the two-loop term $+1.71$ ppm. Their sum, $-4197.78$ ppm, compares with $-4197.60$ ppm before. The difference of 0.18 ppm contains the rounding of $\alpha(m_\mu)$ and terms of third order.

The separate loop terms thus depend on the coupling chosen, while their sum is stable at this order. The small $H_2^{(0)}$ results from a cancellation between 6.743 and the running logarithm, and does not show that two-loop effects are weak in themselves.

If $H_2=6.743$ is kept together with $\alpha(0)$, the electron-loop logarithm is missing. The rate correction is then too high by
\begin{equation}
(6.743-0.317)\left(\frac{\alpha(0)}{\pi}\right)^2\simeq35\ \text{ppm},
\end{equation}
and the extracted $G_F$ is 17.3 ppm too low. This is nearly as large as the whole two-loop shift, so a two-loop coefficient has a meaning only together with the definition of its coupling.
